\section*{Terahertz Emission from Ultrafast Inverse-Spin-Hall Current in a Thin Bilayer}

\section{Result}

A ferromagnetic film of thickness $d_F$ carries a heavy-metal film of thickness $d$. The pair lies between two transparent half-spaces, a substrate of refractive index $n_1$ and air or another medium of index $n_2$. A laser pulse drives a spin current $j_0(t)$ from the ferromagnet into the heavy metal, where the inverse spin Hall effect turns it into a charge current along the film. The electric field at the film is
\begin{equation}
E(\omega)=-\frac{Z_0\,\theta\,L(\omega)\,j_0(\omega)}{n_1+n_2+Z_0G},
\qquad
L(\omega)=\lambda_\omega\tanh\frac{d}{2\lambda_\omega},
\qquad
\lambda_\omega=\frac{\lambda}{\sqrt{1-i\omega\tau_s}} .
\label{main}
\end{equation}
Here $\theta$ is the spin Hall angle, $\tau_s$ the spin lifetime, $D$ the diffusivity, $\lambda=\sqrt{D\tau_s}$ the spin diffusion length, $Z_0=\mu_0c$ the impedance of free space, and $G=\sigma_Fd_F+\sigma_Nd$ the sheet conductance of both metals. Both outgoing waves start with this field.

\section{Conventions and assumptions}

The $z$ axis points from ferromagnet to heavy metal, with the interface at $z=0$. Fields vary as $e^{-i\omega t}$, so $f(\omega)=\int f(t)e^{i\omega t}dt$. The spin current $j_s$ is the difference of the charge-current densities of the two spin species, in A/m$^2$. The charge current is
\begin{equation}
\mathbf j_c=\theta\,j_s\,\hat{\mathbf z}\times\hat{\mathbf s},
\end{equation}
where $\hat{\mathbf s}$ is the spin polarization. For $\hat{\mathbf s}=-\hat{\mathbf y}$ it flows along $+\hat{\mathbf x}$, because $\hat{\mathbf z}\times(-\hat{\mathbf y})=\hat{\mathbf x}$. Reversing the magnetization reverses $\hat{\mathbf s}$ and hence the terahertz field.

The model assumes diffusive transport, constant Ohmic conductivities, small $\theta$, and no inverse spin Hall effect in the ferromagnet. The pumped spot is wide enough for plane waves. The quantity $j_0$ is the net current just inside the heavy metal, so spin loss at the interface and backflow have already acted on it.

\section{Spin diffusion}

Let $s$ be the spin density in charge units. Spin balance and Fick's law read
\begin{equation}
\partial_t s+\partial_z j_s=-\frac{s}{\tau_s},\qquad j_s=-D\,\partial_z s .
\end{equation}
Inserting the second into the first, with $\partial_t\to-i\omega$, gives
\begin{equation}
D\,\partial_z^2s=\Big(\frac1{\tau_s}-i\omega\Big)s
\quad\Rightarrow\quad
\partial_z^2s=\frac{1-i\omega\tau_s}{D\tau_s}\,s=\frac{s}{\lambda_\omega^2}.
\end{equation}
No spin leaves through the outer face, so $j_s(d)=0$, which means $\partial_zs=0$ there. The solution with this property is $s=A\cosh[(d-z)/\lambda_\omega]$. Its current is
\begin{equation}
j_s=\frac{DA}{\lambda_\omega}\sinh\frac{d-z}{\lambda_\omega}.
\end{equation}
Setting $j_s(0)=j_0$ fixes $A=\lambda_\omega j_0/[D\sinh(d/\lambda_\omega)]$, and therefore
\begin{equation}
j_s(z)=j_0\,\frac{\sinh[(d-z)/\lambda_\omega]}{\sinh(d/\lambda_\omega)} .
\label{profile}
\end{equation}

The sheet current is the integral of $\theta j_s$ over the heavy metal:
\begin{equation}
J=\theta j_0\lambda_\omega\,\frac{\cosh(d/\lambda_\omega)-1}{\sinh(d/\lambda_\omega)}
=\theta\lambda_\omega\tanh\!\Big(\frac{d}{2\lambda_\omega}\Big)j_0=\theta L(\omega)j_0 ,
\end{equation}
where $\cosh 2a-1=2\sinh^2a$ and $\sinh2a=2\sinh a\cosh a$ were used with $a=d/2\lambda_\omega$.

At low frequency a thin metal, $d\ll\lambda$, has $L\to d/2$: the current falls linearly to zero at the outer face, so its mean is half the injected value. A thick metal has $L\to\lambda$, and further thickness adds no source current.

\subsection{Delay of the pulse}

Since $f(\omega)=\int f e^{i\omega t}dt$, the centroid in time of a pulse is $d\ln f/d(i\omega)$ at $\omega=0$. The centroid of $J$ thus lags that of $j_0$ by $t_d=d\ln L/d(i\omega)$. With $u=1-i\omega\tau_s$ and $x=d/2\lambda$,
\begin{equation}
\ln L=\ln\lambda-\tfrac12\ln u+\ln\tanh(x\sqrt u).
\end{equation}
The derivative with respect to $u$ at $u=1$ is
\begin{equation}
-\frac12+\frac{x}{2\sinh x\cosh x}=-\frac12+\frac{x}{\sinh2x}.
\end{equation}
Because $du/d(i\omega)=-\tau_s$,
\begin{equation}
t_d=\tau_s\Big(\frac12-\frac{x}{\sinh2x}\Big).
\end{equation}
For $x\ll1$, $x/\sinh2x\simeq\frac12-x^2/3$, so $t_d\simeq\tau_sx^2/3=d^2/12D$, a diffusion time across the film. For a thick metal $t_d\to\tau_s/2$.

\section{Electromagnetic loading}

The field $E$ along $x$ and the magnetic field $H$ along $y$ obey
\begin{equation}
\partial_zE=i\omega\mu_0H,\qquad
-\partial_zH=\theta j_s+\sigma E-i\omega\varepsilon E .
\label{maxwell}
\end{equation}
The term $\sigma E$ is the Ohmic response of the metal to the field that the source itself creates.

By the first equation, $E$ changes across the film by about $\omega\mu_0|H|(d_F+d)$. The magnetic field is at most of order $(n_1+n_2+Z_0G)|E|/Z_0$. With $k_0=\omega/c$, the change is negligible if
\begin{equation}
k_0(d_F+d)(n_1+n_2+Z_0G)\ll1 .
\label{thin}
\end{equation}
Then $E$ may be taken out of the integral of the second equation. The displacement term is small under a similar condition, $k_0(d_F+d)\varepsilon/\varepsilon_0\ll n_1+n_2+Z_0G$. What remains is
\begin{equation}
-(H_R-H_L)=J+GE .
\label{jump}
\end{equation}

Outside there are no incoming terahertz waves. On the right $E\propto e^{in_2k_0z}$, so the first of Eqs.~\eqref{maxwell} gives $in_2k_0E=i\omega\mu_0H$, or $H_R=n_2E/Z_0$. On the left the wave travels towards $-z$ and $H_L=-n_1E/Z_0$. Substitution into Eq.~\eqref{jump} yields
\begin{equation}
-\frac{n_1+n_2}{Z_0}E=J+GE
\quad\Rightarrow\quad
E=-ZJ,\qquad Z=\frac{Z_0}{n_1+n_2+Z_0G}.
\end{equation}
With $J=\theta Lj_0$ this is Eq.~\eqref{main}. The two media and the metal are three conductances in parallel, $n_1/Z_0$, $n_2/Z_0$ and $G$, fed by one current source. The minus sign says that the field opposes the current that makes it.

Since $Z$ does not depend on frequency here, $E(t)=-ZJ(t)$: near the film the field copies the sheet current. If $Z_0G\ll n_1+n_2$, then $E\simeq-Z_0J/(n_1+n_2)$. If the metal dominates, $E\simeq-J/G$ and the surroundings hardly matter.

A wave that goes through the substrate must still leave it into air. At that face $E_i+E_r=E_t$ and $n_1(E_i-E_r)=E_t$. Multiplying the first by $n_1$ and adding gives $E_t=2n_1E_i/(n_1+1)$. For $n_1=2$ and a lossless substrate, the first pulse emerging there has $4/3$ of the field at the film.

\subsection{Where the energy goes}

The source delivers the mean power per area $-\frac12\mathrm{Re}(J^*E)=\frac12Z|J|^2$. Medium $i$ carries away $n_i|E|^2/2Z_0=n_iZ^2|J|^2/2Z_0$, and the metal turns $\frac12GZ^2|J|^2$ into heat. Divided by the source power, the shares are
\begin{equation}
\frac{n_1}{n_1+n_2+Z_0G},\qquad
\frac{n_2}{n_1+n_2+Z_0G},\qquad
\frac{Z_0G}{n_1+n_2+Z_0G},
\end{equation}
which add to one.

At fixed $J$ and $G$ the total radiated power is proportional to $N/(N+Z_0G)^2$ with $N=n_1+n_2$. Its derivative has the sign of $Z_0G-N$, so it is greatest at $N=Z_0G$. The field, by contrast, falls steadily as $N$ grows. A denser medium lowers the field but carries more power for a given field.

\section{Thickness of the heavy metal}

\subsection{Fixed injected current}

Hold $j_0$, $d_F$ and the material constants fixed, and take $\omega\tau_s\ll1$. Writing the denominator of Eq.~\eqref{main} as $Z_0\sigma_N(d+\ell)$ gives
\begin{equation}
|E|\propto\frac{\tanh(d/2\lambda)}{d+\ell},\qquad
\ell=\frac{n_1+n_2+Z_0\sigma_Fd_F}{Z_0\sigma_N}.
\end{equation}
The derivative vanishes when
\begin{equation}
\frac{d+\ell}{2\lambda\cosh^2(d/2\lambda)}=\tanh\frac{d}{2\lambda}
\quad\Rightarrow\quad
\frac{d+\ell}{\lambda}=2\sinh\frac{d}{2\lambda}\cosh\frac{d}{2\lambda}=\sinh\frac d\lambda .
\label{best}
\end{equation}
As $\sinh y-y$ rises steadily from zero, there is one solution. Below it, added metal gains source current; above it, added metal mainly shunts the field.

\subsection{Fixed spin voltage}

In practice $j_0$ itself depends on $d$, because spin accumulated in the heavy metal pushes back. Let $V$ be half the difference of the electrochemical potentials of the two spins, expressed as a voltage, so that $j_s=-\sigma_N\partial_zV$. Comparison with Fick's law gives $V=Ds/\sigma_N$. From the solution for $s$,
\begin{equation}
R_N=\frac{V(0)}{j_0}=\frac{\lambda_\omega}{\sigma_N}\coth\frac{d}{\lambda_\omega}.
\end{equation}
If the ferromagnet supplies a spin voltage $V_F$ behind an interface resistance $R_i$ that conserves spin, then $V_F-V(0)=R_ij_0$ and
\begin{equation}
j_0=\frac{V_F}{R_i+R_N}.
\end{equation}
Since $R_N$ falls as $d$ grows, a thicker metal draws more spin current at fixed $V_F$, and the best thickness moves up. If instead a fixed absorbed pump energy is shared by the whole film and $V_F$ follows the energy density, then $V_F\propto1/(d_F+d)$, which favours thinner metal.

\section{Worked example}

The example is CoFeB (3 nm)/Pt (3 nm) on fused silica, with rough typical parameters: $\sigma_F=0.7$ MS/m, $\sigma_N=3$ MS/m, $\lambda=1.5$ nm, $D=1.5$ cm$^2$/s, $\theta=0.1$, $n_1=2$, $n_2=1$. Then $\tau_s=\lambda^2/D=15$ fs. The injected pulse is
\begin{equation}
j_0(t)=j_p\frac{t}{t_0}e^{1-t/t_0}\quad(t>0),\qquad j_p=10^{13}\ \mathrm{A/m^2},\quad t_0=100\ \mathrm{fs}.
\end{equation}

\textbf{Source.} Here $d/2\lambda=1$, so $L(0)=1.5\tanh1=1.142$ nm. The product $\theta L(0)j_p$ is 1142 A/m; the time-resolved peak is 1141 A/m. The delay is $15(0.5-1/\sinh2)=3.36$ fs, and a direct time integration of the diffusion equation for this pulse also gives 3.36 fs.

\textbf{Field.} The sheet conductance is $2.1+9.0=11.1$ mS, so $Z_0G=4.18$ and
\begin{equation}
Z=\frac{376.7}{2+1+4.18}=52.5\ \Omega,\qquad
|E|_{\rm peak}=52.5\times1141\simeq6.0\times10^4\ \mathrm{V/m}=0.60\ \mathrm{kV/cm}.
\end{equation}

\textbf{Bandwidth.} The pulse has the transform $j_0(\omega)=j_p\,e\,t_0/(1-i\omega t_0)^2$, with $e=2.718$. Its modulus halves at $\omega t_0=1$, or 1.59 THz, and the computed field spectrum halves at the same frequency. Diffusion reduces $|L|$ at 1 THz by only 0.03\%, since its first-order effect is the delay, a pure phase. In this model the injected pulse sets the bandwidth.

\textbf{Energy.} Using $\int_0^\infty(t/t_0)^2e^{2-2t/t_0}dt=e^2t_0/4$, the fluence radiated into air is
\begin{equation}
\frac{n_2|E|_{\rm peak}^2}{Z_0}\,\frac{e^2t_0}{4}\simeq1.8\times10^{-6}\ \mathrm{J/m^2}=0.18\ \mathrm{nJ/cm^2}.
\end{equation}
Integrating Eqs.~\eqref{maxwell} through both layers at 1 THz, without the thin-film step, gives work shares of 27.85\% to the substrate, 13.92\% to air and 58.23\% to heat. These agree with $2:1:4.18$.

\textbf{Surroundings.} With the sheet current and metals held fixed, the peak field is 0.70 kV/cm for a free-standing film, 0.53 kV/cm with silica on both sides, and 0.50 kV/cm between air and a medium of index 3.4. Raising $n_1+n_2$ from 2 to 4.4 costs 28\% of the field, a moderate change because the metal's $Z_0G=4.18$ stays in the denominator.

\textbf{Thickness.} The length $\ell$ is 3.35 nm and Eq.~\eqref{best} gives a best Pt thickness of 3.29 nm at fixed $j_0$. A scan of the layered Maxwell solution at 0.1 THz has its maximum at the same value. For the spin-voltage drive take $R_i=0.5$ f$\Omega\,$m$^2$. The Pt contributes $R_N=0.52$ f$\Omega\,$m$^2$, so backflow is no small effect: it about halves the current that $V_F$ would drive through $R_i$ alone. The chosen $j_p$ needs $V_F=10$ mV. The best thickness becomes 3.5 nm at fixed $V_F$, and 2.3 nm when the pump energy is shared by the film. A design thickness therefore depends on what is held fixed. The maxima are flat: 2.3 nm of Pt gives 5\% less than the best field at fixed $j_0$ and 9\% less at fixed $V_F$, and 3.3 nm gives 8\% less when the energy is shared. All three values keep $\sigma_N$, $\lambda$ and $\theta$ independent of $d$. In real Pt films of a few nanometres the resistivity rises as the film thins, which shifts these optima.

\section{Limits of the model for these numbers}

\textbf{Transport.} With a rough Fermi velocity of $4\times10^5$ m/s, $\tau_p=3D/v_F^2=2.8$ fs and the mean free path is 1.1 nm. This is not small against $\lambda$, so Fick's law is not secured by a separation of lengths. A steady kinetic calculation with the same $D$ and $\tau_s$, isotropic injection and a mirror-like outer face nevertheless gives 0.999 of the diffusive $L$. That agreement belongs to this steady case, to isotropic injection and to this thickness: the ratio is 0.99 at 1 to 2 nm and 1.04 at 10 nm. Electrons that enter mainly along the film normal travel deeper before they scatter and give a larger $L$, by 16\% for strictly normal entry, and fast, strongly excited electrons are not covered either. The delay is less secure than $L$, because it is comparable to $\tau_p$: the kinetic equation with isotropic injection gives 3.7 fs in place of 3.36 fs. The Drude lag is $\omega\tau_p=0.018$ at 1 THz. Applied to the Pt shunt alone, it changes the complex field by 0.8\% at 1 THz and 2.5\% at 3 THz and advances its centroid by 1.3 fs.

\textbf{Thin film.} At 3 THz the left side of condition \eqref{thin} is about $3\times10^{-3}$. With $\varepsilon=\varepsilon_0$ and real conductivities in the metals, the layered solution differs from Eq.~\eqref{main} by 0.001\% of the field at the air face and by 0.03\% at the substrate face. The first figure is a chance cancellation between the displacement term and the variation of $E$ across the film; with $\varepsilon=10\,\varepsilon_0$ it becomes 0.05\%. It should not be used as a general error.

\textbf{Spin Hall reaction.} The field $E$ drives a spin current of order $\theta\sigma_NE$, which returns a sheet current of order $\theta^2\sigma_Nd|E|$. Relative to $J$ this is $\theta^2\sigma_NdZ\simeq0.5\%$.

\textbf{Pump heating.} An absorbed fluence of 0.1 mJ/cm$^2$, spread over the film with a classical lattice heat capacity at the atom density of Pt, warms it by about 61 K once electrons and lattice have equilibrated. With a rough temperature coefficient of $2\times10^{-3}$/K, the Pt resistivity rises by 12\%. At fixed $j_0$, $\theta$ and $\lambda$ the weaker shunt raises the field by about 5\%. This is the size after equilibration. At the peak of the pulse, 100 fs after the pump, most of the energy is still in the electrons, which start several hundred kelvin hotter; the lattice has taken only a fraction of the 61 K, and its effect on the field is nearer 1\%. The effect of the hot electrons on $\sigma_N$, $\theta$ and $\lambda$ is left out.

\textbf{Propagation.} Let the pump fluence, and with it the terahertz field at the film, fall off as $e^{-r^2/w^2}$ with $w=2.5$ mm. The Rayleigh length $\pi w^2f/c$ is then 65 mm at 1 THz. It is proportional to $f$, so the lowest frequencies spread first, and a distant detector does not see the one-signed pulse found at the film. In a 0.5 mm substrate the first echo returns after $2n_1\times0.5\ \mathrm{mm}/c=6.7$ ps, well after the pulse.

\section{Comparison with real emitters}

Layers of a few nanometres of CoFeB and Pt, pumped by femtosecond lasers, are used as spintronic terahertz emitters, and the thicknesses and conductivities used here are of that kind. Values quoted for $\theta$ and $\lambda$ in Pt vary by factors of a few with film quality and method; the field is proportional to $\theta$. The least certain input is $j_p$, which was chosen and not derived from the pump. Its size can be judged from the angular momentum it carries: the pulse transfers $j_pet_0=2.7$ C/m$^2$, which is 4.4\% of the moment of a 3 nm film with a magnetization of roughly 1.2 MA/m. The field of 0.6 kV/cm is thus the consequence of a plausible spin current, not a prediction for a given laser. The best thickness at fixed $j_0$ ignores that the injected current depends on the Pt layer. For the resistances above, this dependence and the sharing of pump energy move the best Pt thickness from 3.3 nm to 2.3 nm. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
CoFeB thickness: 3 nm
Pt thickness: 3 nm
CoFeB conductivity: 0.7 MS/m
Pt conductivity: 3 MS/m
spin diffusion length: 1.5 nm
diffusivity: 1.5 cm2/s
spin lifetime: 15 fs
spin Hall angle: 0.1
substrate index: 2
air index: 1
peak injected spin current: 1e+13 A/m2
pulse time t0: 100 fs
effective length L(0): 1.142 nm
|L(1 THz)|/L(0): 0.99966
mean delay by diffusion, formula: 3.364 fs
mean delay by diffusion, simulated: 3.362 fs
sheet conductance G: 11.1 mS
Z0*G: 4.182
impedance Z: 52.46 ohm
peak sheet current: 1141 A/m
peak field at film: 0.5987 kV/cm
half-amplitude frequency: 1.59 THz
fluence radiated into air: 0.176 nJ/cm2
work share, substrate: 0.2785
work share, air: 0.1392
work share, Joule heat: 0.5823
peak field, free-standing: 0.6956 kV/cm
peak field, silica both sides: 0.5255 kV/cm
peak field, index 3.4 and air: 0.501 kV/cm
length ell: 3.354 nm
best Pt thickness, fixed current: 3.291 nm
same, from layered Maxwell scan: 3.291 nm
interface spin resistance: 0.5 fohm m2
Pt spin resistance: 0.519 fohm m2
peak spin voltage needed: 10.2 mV
best Pt thickness, fixed spin voltage: 3.47 nm
same, pump energy shared by film: 2.31 nm
implied Pt density of states: 1.89 per eV and atom
Pt Fermi velocity (rough): 4e+05 m/s
mean free path: 1.12 nm
kinetic L / diffusive L: 0.999
Drude lag w*tau at 1 THz: 0.018
thin-film error at 3 THz: 0.00095 %
spin Hall reaction, upper size: 0.47 %
absorbed pump fluence: 0.1 mJ/cm2
lattice heating: 61 K
field change by hot Pt resistance: 5.4 %
CoFeB magnetization (rough): 1.2 MA/m
moment drained from CoFeB: 4.4 %
pump spot radius: 2.5 mm
Rayleigh length at 1 THz: 65 mm
substrate thickness: 0.5 mm
first substrate echo after: 6.67 ps
\end{verbatim}
